# Locating an oxide breakdown spot from source and drain currents: a program that tests the result

```python
"""Locating a gate-oxide breakdown spot from its source and drain currents.

Result under test: with source and drain at equal potential,
    x0 / L = I_d / (I_s + I_d)
x0: distance of the spot from the source; L, W: channel length and width;
I_s, I_d: currents leaving the channel at source and drain.
The sheet conductance g(V) = mu*C*(Vov - V) falls with channel potential V;
C: oxide capacitance per area, Vov: gate overdrive, mu: mobility.
F(V) is the integral of g from 0 to V. With unequal contact potentials,
    x0 = L * (I_d - (W/L)*(F(V_s) - F(V_d))) / (I_s + I_d).
The check is a resistor network obeying Ohm's law and current conservation;
it does not use the location formula. Each link takes g at the mean of its
end potentials. For this linear g the link current is then exactly the
difference in F times a geometric factor, so the network does not test
the use of F independently. Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

nm, uA = 1e-9, 1e-6
L, W = 1000 * nm, 1000 * nm
t_ox, kappa = 2 * nm, 3.9
mobility = 200e-4             # m^2/(V s), rough typical value
overdrive, gate_voltage = 1.0, 1.4
I_s, I_d = 30 * uA, 10 * uA
I_total = I_s + I_d

# Oxide capacitance: atomic-unit expression converted to SI
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
cap_atomic = kappa / (4 * np.pi * t_ox / bohr)
cap = cap_atomic * const.e**2 / (hartree * bohr**2)
assert abs(cap / (kappa * const.epsilon_0 / t_ox) - 1) < 1e-7
g0 = mobility * cap * overdrive
R_channel = L / (W * g0)


def F(v):
    return g0 * (v - v**2 / (2 * overdrive))


def locate(i_source, i_drain, v_source=0.0, v_drain=0.0):
    through = W / L * (F(v_source) - F(v_drain))
    return L * (i_drain - through) / (i_source + i_drain)


def network(n, ix, iy, current, r_ext=0.0, v_offset=0.0,
            e_crit=None, profile=None, leak=0.0):
    """Solve an n-by-n sheet; return I_s, I_d and node potentials."""
    hx, hy = L / n, W / n
    index = np.arange((n + 1) * n).reshape(n + 1, n)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    shape = np.concatenate([np.full(n * n, hy / hx),
                            np.full((n + 1) * (n - 1), hx / hy)])
    x = np.repeat(np.arange(n + 1) * hx, n)
    y = np.tile((np.arange(n) + 0.5) * hy, n + 1)
    if profile is not None:
        shape = shape * profile((x[a] + x[b]) / 2, (y[a] + y[b]) / 2)
    edges = np.arange(len(a))
    diff = csr_matrix((np.concatenate([np.ones(len(a)), -np.ones(len(a))]),
                       (np.concatenate([edges, edges]),
                        np.concatenate([a, b]))), shape=(len(a), index.size))
    inner = index[1:-1].ravel()
    injected = np.zeros(index.size)
    injected[inner] = leak / len(inner)
    injected[index[ix, iy]] += current
    v = np.zeros(index.size)
    v_source, v_drain = 0.0, v_offset
    for _ in range(200):
        conductance = shape * g0 * (1 - (v[a] + v[b]) / (2 * overdrive))
        if e_crit is not None:
            ex, ey = np.gradient(v.reshape(n + 1, n), hx, hy)
            field = np.hypot(ex, ey).ravel()
            conductance = conductance / (1 + (field[a] + field[b])
                                         / (2 * e_crit))
        K = (diff.T @ diags(conductance) @ diff).tocsr()
        new = np.zeros(index.size)
        new[index[0]], new[index[-1]] = v_source, v_drain
        rhs = injected - K @ new
        new[inner] = spsolve(K[inner][:, inner].tocsc(), rhs[inner])
        flow = K @ new
        out_s, out_d = -flow[index[0]].sum(), -flow[index[-1]].sum()
        change = np.max(np.abs(new - v))
        v = new
        v_source, v_drain = r_ext * out_s, v_offset + r_ext * out_d
        if change < 1e-11:
            break
    assert change < 1e-11, "network iteration did not converge"
    assert v.max() < overdrive, "channel pinched off at the spot"
    return out_s, out_d, v.reshape(n + 1, n)


n = 40
tol = 1e-4 * nm               # allows for iteration and rounding error

# The stated case, then other places and a three times larger current
net_s, net_d, v_map = network(n, 10, 20, I_total)
assert abs(net_s - I_s) < 1e-6 * I_s and abs(net_d - I_d) < 1e-6 * I_d
for ix, iy, factor in [(10, 3, 1), (24, 8, 3), (33, 30, 3)]:
    s, d, _ = network(n, ix, iy, factor * I_total)
    assert abs(locate(s, d) - ix * L / n) < tol

# Width average of F in the column that contains the spot
x0 = locate(I_s, I_d)
F_average = I_s * x0 / W
assert abs(F(v_map[10]).mean() / F_average - 1) < 1e-3
v_scale = overdrive * (1 - np.sqrt(1 - 2 * F_average / (g0 * overdrive)))

# Series resistance and unequal contact potentials
r_ext, offset = 200.0, 1e-3
s, d, _ = network(n, 10, 12, I_total, r_ext=r_ext, v_offset=offset)
assert abs(locate(s, d, r_ext * s, offset + r_ext * d) - 10 * L / n) < tol
assert abs(locate(s, d) - 10 * L / n) > 5 * nm
x_series = locate(I_s, I_d, r_ext * I_s, r_ext * I_d)
x_offset = locate(I_s, I_d, 0.0, offset)

# Channel ends with doubled sheet resistance: ratio measures resistance
end = 50 * nm


def end_profile(x, y):
    return np.where((x < end) | (x > L - end), 0.5, 1.0)


resistance_length = L + 2 * end
x_ends = I_d / I_total * resistance_length - end
assert end < x_ends < L - end
node_ends = int(round(x_ends / (L / n)))
assert abs(node_ends * L / n - x_ends) < tol
s, d, _ = network(n, node_ends, 15, I_total, profile=end_profile)
assert abs(d / (s + d) - I_d / I_total) < 1e-6

# Uniform tunnelling leakage; the test uses a much larger leakage
big_leak = 4 * uA
s, d, _ = network(n, 10, 15, I_total, leak=big_leak)
assert abs(locate(s - big_leak / 2, d - big_leak / 2) - 10 * L / n) < tol
leak_density = 1e4            # A/m^2, rough typical value
leak = leak_density * L * W
x_leak = locate(I_s - leak / 2, I_d - leak / 2)

# Velocity saturation: apparent place of a mid-width spot truly at L/4,
# two meshes; with this law the place across the width matters too
v_sat = 1e5                   # m/s, rough typical value
e_crit = v_sat / mobility
apparent = []
for mesh in (40, 80):
    s, d, v_sat_map = network(mesh, mesh // 4, mesh // 2, I_total,
                              e_crit=e_crit)
    apparent.append(locate(s, d))
assert abs(apparent[1] - apparent[0]) < 0.5 * nm
x_velocity = apparent[1]

# Heating: all gate power at the spot, spreading into a half-space;
# only the mobility change is included, not thermoelectric voltages
k_si, temperature = 100.0, 300.0
power = gate_voltage * I_total
y_spot = 20.5 * W / n


def heat_profile(x, y):
    distance = np.hypot(x - L / 4, y - y_spot)
    rise = power / (2 * np.pi * k_si * np.maximum(distance, 5 * nm))
    return (1 + rise / temperature) ** -1.5


s, d, _ = network(n, 10, 20, I_total, profile=heat_profile)
x_heat = locate(s, d)
rise_100 = power / (2 * np.pi * k_si * 100 * nm)
x_meter = locate(I_s, 1.01 * I_d)

print("INPUTS")
print(f"channel length = {L/nm:.0f} nm")
print(f"channel width = {W/nm:.0f} nm")
print(f"oxide thickness = {t_ox/nm:.1f} nm")
print(f"oxide relative permittivity = {kappa:.1f}")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"gate overdrive = {overdrive:.1f} V")
print(f"gate voltage = {gate_voltage:.1f} V")
print(f"source current = {I_s/uA:.1f} uA")
print(f"drain current = {I_d/uA:.1f} uA")
print("RESULT AND CHANNEL")
print(f"total spot current = {I_total/uA:.1f} uA")
print(f"fraction of length from source = {x0/L:.4f}")
print(f"spot distance from source = {x0/nm:.1f} nm")
print(f"network source current, spot at L/4 = {net_s/uA:.4f} uA")
print(f"network drain current, spot at L/4 = {net_d/uA:.4f} uA")
print(f"oxide capacitance = {cap*100:.3f} uF/cm2")
print(f"sheet conductance at V=0 = {g0*1e6:.1f} uS")
print(f"channel resistance at V=0 = {R_channel:.0f} ohm")
print(f"potential scale from width-averaged F = {v_scale*1e3:.1f} mV")
print(f"highest node potential, mid-width spot, 25 nm mesh = {v_map.max()*1e3:.0f} mV")
print("CORRECTED POSITION FOR THE SAME 30 AND 10 uA READINGS")
print(f"series resistance at each contact = {r_ext:.0f} ohm")
print(f"source contact potential = {r_ext*I_s*1e3:.1f} mV")
print(f"drain contact potential = {r_ext*I_d*1e3:.1f} mV")
print(f"position with series resistance = {x_series/nm:.1f} nm")
print(f"drain offset = {offset*1e3:.1f} mV")
print(f"position with drain offset alone = {x_offset/nm:.1f} nm")
print(f"length of each doubled-resistance end = {end/nm:.0f} nm")
print(f"position with resistive ends = {x_ends/nm:.1f} nm")
print(f"tunnelling current density = {leak_density/1e4:.1f} A/cm2")
print(f"total tunnelling current = {leak/uA:.3f} uA")
print(f"position with tunnelling removed = {x_leak/nm:.2f} nm")
print("APPARENT POSITION OF A SPOT TRULY AT 250 nm")
print(f"saturation velocity = {v_sat*100:.1e} cm/s")
print(f"critical field = {e_crit/1e8:.3f} MV/cm")
print(f"apparent position, velocity saturation, mid-width spot = {x_velocity/nm:.1f} nm")
print(f"silicon thermal conductivity = {k_si:.0f} W/(m K)")
print(f"device temperature = {temperature:.0f} K")
print(f"gate power = {power*1e6:.1f} uW")
print(f"temperature rise 100 nm from spot = {rise_100:.2f} K")
print(f"apparent position, mobility change by heating = {x_heat/nm:.2f} nm")
print(f"apparent position, drain meter 1% high = {x_meter/nm:.1f} nm")
print("no test failed")
```

It prints:

```
INPUTS
channel length = 1000 nm
channel width = 1000 nm
oxide thickness = 2.0 nm
oxide relative permittivity = 3.9
mobility = 200 cm2/Vs
gate overdrive = 1.0 V
gate voltage = 1.4 V
source current = 30.0 uA
drain current = 10.0 uA
RESULT AND CHANNEL
total spot current = 40.0 uA
fraction of length from source = 0.2500
spot distance from source = 250.0 nm
network source current, spot at L/4 = 30.0000 uA
network drain current, spot at L/4 = 10.0000 uA
oxide capacitance = 1.727 uF/cm2
sheet conductance at V=0 = 345.3 uS
channel resistance at V=0 = 2896 ohm
potential scale from width-averaged F = 22.0 mV
highest node potential, mid-width spot, 25 nm mesh = 89 mV
CORRECTED POSITION FOR THE SAME 30 AND 10 uA READINGS
series resistance at each contact = 200 ohm
source contact potential = 6.0 mV
drain contact potential = 2.0 mV
position with series resistance = 215.6 nm
drain offset = 1.0 mV
position with drain offset alone = 258.6 nm
length of each doubled-resistance end = 50 nm
position with resistive ends = 225.0 nm
tunnelling current density = 1.0 A/cm2
total tunnelling current = 0.010 uA
position with tunnelling removed = 249.94 nm
APPARENT POSITION OF A SPOT TRULY AT 250 nm
saturation velocity = 1.0e+07 cm/s
critical field = 0.050 MV/cm
apparent position, velocity saturation, mid-width spot = 252.9 nm
silicon thermal conductivity = 100 W/(m K)
device temperature = 300 K
gate power = 56.0 uW
temperature rise 100 nm from spot = 0.89 K
apparent position, mobility change by heating = 250.18 nm
apparent position, drain meter 1% high = 251.9 nm
no test failed
```
